# Tougaard background subtraction for a film and its substrate: verification in Python

```python
"""Tougaard background subtraction for a film and the substrate beneath it.

Result under test: with one mean free path and one loss law k(T) everywhere,
the one-pass subtraction S = J - k*J leaves bulk-normalised window areas
    film: 1 - G(tau, W)        substrate: G(tau, W)
where G is the probability that an electron crossing the film loses at most W,
tau = thickness / (mean free path * cos(angle)), and * is a convolution.
A second, recursive integration from high to low energy restores the line.
J: emitted spectrum; F: primary line of unit area; T: energy loss in eV;
p: density of nonzero losses, so that crossing gives exp(-tau)*(delta + p).
Spectra are stored against distance below the top of the energy range.
"""
import numpy as np
from scipy.optimize import brentq

mean_free_path = 3.0      # nm
angle_deg = 60.0          # from the surface normal
thickness = 2.0           # nm
C = 1600.0                # eV^2, loss-law parameter
line_sigma = 0.5          # eV
line_position = 4.0       # eV below the top of the energy range
step = 0.1                # eV, grid of the subtraction algorithm
windows = [10.0, 30.0, 100.0]   # eV below the line centre

cosine = np.cos(np.radians(angle_deg))
escape_depth = mean_free_path * cosine
tau = thickness / escape_depth
size = int(round((line_position + max(windows)) / step)) + 1
grid = step * np.arange(size)


def loss_law(T):
    return 2 * C * T / (C + T**2)**2


def loss_cumulative(T):
    return T**2 / (C + T**2)


kernel = loss_law(grid)


def area(values):
    return step * (values.sum() - 0.5 * (values[0] + values[-1]))


def window_area(spectrum, window):
    last = int(round((line_position + window) / step))
    return area(spectrum[:last + 1])


# ---------- the algorithm ----------
def subtract_background(spectrum):
    """One pass: remove k*J, using the measured spectrum itself."""
    return spectrum - step * np.convolve(kernel, spectrum)[:spectrum.size]


def multiple_loss_density(depth, count):
    """p(T) by recursion in the energy loss."""
    p = np.zeros(count)
    weighted = grid[:count] * kernel[:count]
    for m in range(1, count):
        past = step * np.dot(weighted[1:m], p[1:m][::-1])
        p[m] = depth * (kernel[m] + past / grid[m])
    return p


def crossing_probability(depth, window):
    """G(depth, window)."""
    p = multiple_loss_density(depth, int(round(window / step)) + 1)
    return np.exp(-depth) * (1 + area(p))


def restore_line(subtracted, depth, region):
    """Solve direct*F + scattered*(p*F) = S from high to low energy."""
    scattered = np.exp(-depth)
    direct = scattered
    if region == "film":
        direct, scattered = 1 - scattered, -scattered
    p = multiple_loss_density(depth, subtracted.size)
    line = np.zeros_like(subtracted)
    for m in range(line.size):
        past = step * np.dot(p[1:m + 1], line[:m][::-1])
        line[m] = (subtracted[m] - scattered * past) / direct
    return line


# ---------- independent spectra: finer grid, Fourier and depth quadrature ----
fine_step = step / 4
fine_size = 2**15
fine = fine_step * np.arange(fine_size)
# Exponential damping suppresses the wrap-around of the discrete transform.
damping = 20 / (fine_size * fine_step)
damp = np.exp(-damping * fine)
cell_mass = (loss_cumulative(fine + fine_step / 2)
             - loss_cumulative(np.maximum(fine - fine_step / 2, 0)))
kernel_hat = np.fft.rfft(cell_mass * damp)
fine_line = (np.exp(-0.5 * ((fine - line_position) / line_sigma)**2)
             / (line_sigma * np.sqrt(2 * np.pi)))
line_hat = np.fft.rfft(fine_line * damp)
primary = fine_line[:4 * size:4]


def emitted(depths, weights):
    total = np.zeros(line_hat.size, dtype=complex)
    for depth, weight in zip(depths, weights):
        total += weight * np.exp(-depth * (1 - kernel_hat))
    return (np.fft.irfft(total * line_hat, fine_size) / damp)[:4 * size:4]


def emitted_layer(shallow, deep):
    nodes, weights = np.polynomial.legendre.leggauss(60)
    half = 0.5 * (deep - shallow)
    return emitted(shallow + half * (nodes + 1), half * weights)


film_raw = emitted_layer(0.0, tau)
substrate_raw = emitted_layer(tau, tau + 35.0)
film = subtract_background(film_raw)
substrate = subtract_background(substrate_raw)
crossed = emitted([tau], [1.0])

# Subtracted spectra, compared point by point.
bulk_error = np.max(np.abs(film + substrate - primary))
film_error = np.max(np.abs(film - (primary - crossed)))
substrate_error = np.max(np.abs(substrate - crossed))
assert max(bulk_error, film_error, substrate_error) < 2e-5

print(f"Mean free path: {mean_free_path:.1f} nm")
print(f"Emission angle: {angle_deg:.0f} degrees")
print(f"Escape depth L: {escape_depth:.2f} nm")
print(f"True film thickness: {thickness:.2f} nm")
print(f"Reduced thickness tau: {tau:.4f} (no unit)")
print(f"Loss parameter C: {C:.0f} eV^2")
print(f"Most probable loss: {np.sqrt(C / 3):.1f} eV")
print(f"Line standard deviation: {line_sigma:.1f} eV")
print(f"Energy step: {step:.1f} eV")
print(f"Zero-loss area, film: {1 - np.exp(-tau):.4f} (bulk = 1)")
print(f"Zero-loss area, substrate: {np.exp(-tau):.4f} (bulk = 1)")
print(f"Largest error, bulk line after one pass: {bulk_error:.1e} per eV")

# ---------- window areas and thickness ----------
found = {}
previous_apparent = thickness
for window in windows:
    film_area = window_area(film, window)
    substrate_area = window_area(substrate, window)
    predicted = crossing_probability(tau, window)
    # The finite line width blurs the lower window edge slightly.
    assert abs(substrate_area - predicted) < 2e-4
    assert abs(film_area - (1 - predicted)) < 2e-4
    apparent = escape_depth * np.log(1 + film_area / substrate_area)
    assert apparent < previous_apparent
    previous_apparent = apparent
    fraction = substrate_area / (film_area + substrate_area)
    found[window] = escape_depth * brentq(
        lambda d: crossing_probability(d, window) - fraction, 0.01, 6.0)
    assert abs(found[window] - thickness) < 2e-3
    print(f"Window {window:.0f} eV: film area {film_area:.4f}, "
          f"substrate area {substrate_area:.4f} (bulk = 1)")
    print(f"Window {window:.0f} eV: G from recursion {predicted:.4f} (no unit)")
    print(f"Window {window:.0f} eV: apparent thickness {apparent:.3f} nm, "
          f"corrected {found[window]:.3f} nm")

# ---------- random walks, without an energy grid ----------
random = np.random.default_rng(12345)
walk_window = 30.0


def walk_area(shallow, deep, number):
    """Background-subtracted area from individual electron histories."""
    remaining = random.uniform(shallow, deep, number) / cosine
    loss = np.zeros(number)
    escaped = []
    while remaining.size:
        remaining = remaining - random.exponential(mean_free_path,
                                                   remaining.size)
        out = remaining <= 0
        escaped.append(loss[out])
        remaining, loss = remaining[~out], loss[~out]
        u = random.random(loss.size)
        loss = loss + np.sqrt(C * u / (1 - u))
        keep = loss < walk_window
        remaining, loss = remaining[keep], loss[keep]
    events = np.concatenate(escaped)
    # Each count also removes its own background inside the window.
    net = 1 - loss_cumulative(walk_window - events)
    mean = net.sum() / number
    spread = np.sqrt((net**2).sum() / number - mean**2)
    scale = (deep - shallow) / escape_depth
    return scale * mean, scale * spread / np.sqrt(number)


walk_film, walk_film_error = walk_area(0.0, thickness, 1000000)
walk_substrate, walk_substrate_error = walk_area(
    thickness, thickness + 12 * escape_depth, 2000000)
G30 = crossing_probability(tau, walk_window)
assert max(walk_film_error, walk_substrate_error) < 0.004
assert abs(walk_film - (1 - G30)) < 5 * walk_film_error
assert abs(walk_substrate - G30) < 5 * walk_substrate_error
print(f"Random walks, 30 eV: film area {walk_film:.4f} "
      f"+/- {walk_film_error:.4f} (bulk = 1)")
print(f"Random walks, 30 eV: substrate area {walk_substrate:.4f} "
      f"+/- {walk_substrate_error:.4f} (bulk = 1)")

# ---------- remaining tails and raw areas ----------
tail_loss = 20.0
tail_index = int(round((line_position + tail_loss) / step))
assert film[tail_index] < 0 < substrate[tail_index]
print(f"Subtracted film spectrum {tail_loss:.0f} eV below line: "
      f"{film[tail_index]:.5f} per eV")
print(f"Subtracted substrate spectrum {tail_loss:.0f} eV below line: "
      f"{substrate[tail_index]:.5f} per eV")
print(f"Unsubtracted areas, 30 eV: film {window_area(film_raw, 30.0):.4f}, "
      f"substrate {window_area(substrate_raw, 30.0):.4f} (bulk line = 1)")

# ---------- recursive second pass ----------
tau_found = found[30.0] / escape_depth
for name, subtracted in (("film", film), ("substrate", substrate)):
    strict = restore_line(subtracted, tau, name)
    assert np.max(np.abs(strict - primary)) < 1e-4
    restored = restore_line(subtracted, tau_found, name)
    error = np.max(np.abs(restored - primary))
    assert error < 2e-3
    restored_area = window_area(restored, 30.0)
    assert abs(restored_area - 1) < 2e-3
    print(f"Restored {name} area, 30 eV: {restored_area:.4f} (true = 1)")
    print(f"Restored {name} line, largest error: {error:.1e} per eV")
print(f"Height of the true line: {primary.max():.4f} per eV")

# ---------- thin marker planes ----------
near_loss = 5.0
near_index = int(round((line_position + near_loss) / step))
for depth in (0.0, 1.0, 2.0):
    marker = subtract_background(emitted([depth], [1.0]))
    marker_area = window_area(marker, 30.0)
    shift = 1e-3
    slope = (crossing_probability(depth + shift, 30.0)
             - crossing_probability(depth - shift, 30.0)) / (2 * shift)
    assert abs(marker_area + slope) < 3e-4
    if depth == 0.0:
        assert abs(marker_area - C / (C + 30.0**2)) < 3e-4
    tail_ratio = marker[near_index] / (np.exp(-depth) * loss_law(near_loss))
    assert abs(tail_ratio - (depth - 1)) < 0.01
    print(f"Marker at {depth * escape_depth:.1f} nm: zero-loss area "
          f"{np.exp(-depth):.4f}, 30 eV area {marker_area:.4f} (emitted = 1)")
    print(f"Marker at {depth * escape_depth:.1f} nm: tail ratio at "
          f"{near_loss:.0f} eV loss {tail_ratio:.3f} (no unit)")

print("OK")
```

Printed output:

```
Mean free path: 3.0 nm
Emission angle: 60 degrees
Escape depth L: 1.50 nm
True film thickness: 2.00 nm
Reduced thickness tau: 1.3333 (no unit)
Loss parameter C: 1600 eV^2
Most probable loss: 23.1 eV
Line standard deviation: 0.5 eV
Energy step: 0.1 eV
Zero-loss area, film: 0.7364 (bulk = 1)
Zero-loss area, substrate: 0.2636 (bulk = 1)
Largest error, bulk line after one pass: 8.6e-07 per eV
Window 10 eV: film area 0.7155, substrate area 0.2845 (bulk = 1)
Window 10 eV: G from recursion 0.2844 (no unit)
Window 10 eV: apparent thickness 1.886 nm, corrected 2.000 nm
Window 30 eV: film area 0.6014, substrate area 0.3986 (bulk = 1)
Window 30 eV: G from recursion 0.3986 (no unit)
Window 30 eV: apparent thickness 1.380 nm, corrected 2.000 nm
Window 100 eV: film area 0.2775, substrate area 0.7225 (bulk = 1)
Window 100 eV: G from recursion 0.7225 (no unit)
Window 100 eV: apparent thickness 0.488 nm, corrected 2.000 nm
Random walks, 30 eV: film area 0.6019 +/- 0.0004 (bulk = 1)
Random walks, 30 eV: substrate area 0.4018 +/- 0.0014 (bulk = 1)
Subtracted film spectrum 20 eV below line: -0.00599 per eV
Subtracted substrate spectrum 20 eV below line: 0.00599 per eV
Unsubtracted areas, 30 eV: film 0.8804, substrate 0.5164 (bulk line = 1)
Restored film area, 30 eV: 1.0000 (true = 1)
Restored film line, largest error: 1.1e-06 per eV
Restored substrate area, 30 eV: 1.0000 (true = 1)
Restored substrate line, largest error: 6.4e-06 per eV
Height of the true line: 0.7979 per eV
Marker at 0.0 nm: zero-loss area 1.0000, 30 eV area 0.6400 (emitted = 1)
Marker at 0.0 nm: tail ratio at 5 eV loss -0.999 (no unit)
Marker at 1.5 nm: zero-loss area 0.3679, 30 eV area 0.3612 (emitted = 1)
Marker at 1.5 nm: tail ratio at 5 eV loss -0.003 (no unit)
Marker at 3.0 nm: zero-loss area 0.1353, 30 eV area 0.1839 (emitted = 1)
Marker at 3.0 nm: tail ratio at 5 eV loss 0.999 (no unit)
OK
```
